# Why large vortex oscillators can have narrow emission lines: a program that tests the result

```python
"""
Result under test: thermal line width (full width at half maximum, Hz) of a
vortex oscillator,
    width = Gamma/(2 pi) * kT/E * (1 + nu^2),   E = k r0^2/2,
    Gamma = D k/(G^2 + D^2),  nu = (a - eta^2 d)/(eta (a + d)),  eta = D/G.
Symbols: r0 orbit radius, k stiffness, D friction, G gyrocoefficient,
a = dln k/dln r and d = dln D/dln r on the orbit, S spin-torque coefficient.
Equation of motion, z = x + i y:  (D + i G) dz/dt = (-k + i S) z + noise.
Model laws: k = k0 (1 + zeta s^2), D = D0 (1 + xi s^2), s = r/R.
The width is checked against the spectrum of the nonlinear Fokker-Planck
operator, solved on a radial grid without linearizing about the orbit.
"""
import numpy as np
from scipy.constants import k as k_B, hbar, e, mu_0, physical_constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import solve_banded, solve_continuous_lyapunov
from scipy.optimize import brentq, minimize_scalar

gamma = physical_constants["electron gyromag. ratio"][0]

# Rough typical device values and round model parameters
R_disc, L, core = 200e-9, 8e-9, 10e-9        # m
Ms, alpha = 8.0e5, 0.01                      # A/m, 1
f_centre, T_room = 250e6, 300.0              # Hz, K
s0, xi = 0.5, 0.6
zeta_weak, zeta_strong = 0.02, 0.25
polarization = 0.25                          # perpendicular part

spin_area = Ms * L / gamma                   # angular momentum per area
G = 2 * np.pi * spin_area
k_centre = G * 2 * np.pi * f_centre


def friction_centre(R):
    return alpha * spin_area * np.pi * (2 + np.log(R / core))


# ---------- integrals over the magnetization field ----------
def vortex(u, v):
    """Unit magnetization at position (u, v) relative to the core."""
    rho = np.hypot(u, v)
    inside = rho < core
    planar = np.where(inside, 2 * core * rho / (core**2 + rho**2), 1.0)
    mz = np.where(inside, (core**2 - rho**2) / (core**2 + rho**2), 0.0)
    return np.array([-v / rho * planar, u / rho * planar, mz])


def gradients(u, v):
    h = 1e-4 * core
    mx = (vortex(u + h, v) - vortex(u - h, v)) / (2 * h)
    my = (vortex(u, v + h) - vortex(u, v - h)) / (2 * h)
    return mx, my


def disc_integral(integrand, shift):
    """Integral over the disc, core displaced by shift along x."""
    nodes, weights = np.polynomial.legendre.leggauss(60)
    theta = 2 * np.pi * (np.arange(240) + 0.5) / 240
    edge = (-shift * np.cos(theta)
            + np.sqrt(R_disc**2 - (shift * np.sin(theta))**2))
    total = 0.0
    for low, high in ((0 * edge, core + 0 * edge), (core + 0 * edge, edge)):
        half = (high - low) / 2
        rho = low + half + np.outer(nodes, half)
        values = integrand(rho * np.cos(theta), rho * np.sin(theta))
        total += np.sum(values * rho * np.outer(weights, half))
    return total * 2 * np.pi / 240


def topological_density(u, v):
    mx, my = gradients(u, v)
    return np.sum(vortex(u, v) * np.cross(mx, my, axis=0), axis=0)


def dissipation_density(u, v):
    mx, my = gradients(u, v)
    return 0.5 * np.sum(mx**2 + my**2, axis=0)


def torque_density(u, v):
    return np.cross(gradients(u, v)[1], vortex(u, v), axis=0)[2]


G_numeric = spin_area * disc_integral(topological_density, 0.0)
D_numeric = alpha * spin_area * disc_integral(dissipation_density, 0.0)
assert abs(G_numeric / G - 1) < 1e-4
assert abs(D_numeric / friction_centre(R_disc) - 1) < 1e-4
shift = 0.3 * R_disc
assert abs(disc_integral(torque_density, shift) / (np.pi * shift) - 1) < 1e-3


def circulation(displacement):
    """Integral of m . (z_hat x position), for the current's own field."""
    def integrand(u, v):
        m = vortex(u, v)
        return -m[0] * v + m[1] * (u + displacement)
    return disc_integral(integrand, displacement)


small = 0.05 * R_disc
curvature = 2 * (circulation(0.0) - circulation(small)) / small**2
assert abs(curvature / (np.pi * R_disc) - 1) < 0.01

# ---------- noise strength gives equipartition ----------
D0 = friction_centre(R_disc)
mobility = np.linalg.inv(np.array([[D0, -G], [G, D0]]))
noise = 2 * D0 * k_B * T_room * mobility @ mobility.T
covariance = solve_continuous_lyapunov(-k_centre * mobility, -noise)
assert np.allclose(covariance * k_centre / (k_B * T_room), np.eye(2),
                   atol=1e-8)


# ---------- derived formulas ----------
def orbit(zeta, T=T_room, R=R_disc, k0=k_centre):
    r0 = s0 * R
    k = k0 * (1 + zeta * s0**2)
    D = friction_centre(R) * (1 + xi * s0**2)
    a = 2 * zeta * s0**2 / (1 + zeta * s0**2)
    d = 2 * xi * s0**2 / (1 + xi * s0**2)
    eta = D / G
    Gamma = D * k / (G**2 + D**2)
    nu = (a - eta**2 * d) / (eta * (a + d))
    E = k * r0**2 / 2
    bare = Gamma / (2 * np.pi) * k_B * T / E
    return dict(r0=r0, k=k, D=D, a=a, d=d, eta=eta, Gamma=Gamma, nu=nu, E=E,
                relax=Gamma * (a + d), bare=bare, width=bare * (1 + nu**2),
                S=D * k / G, f=k / (2 * np.pi * G))


def full_variance_width(o):
    """Line width from the complete phase variance, short times included."""
    direct, nu2, lam = np.pi * o["bare"], o["nu"]**2, o["relax"]
    t = np.linspace(0, 30 / (direct * (1 + nu2)) + 30 / lam, 60001)
    decay = np.exp(-direct * ((1 + nu2) * t
                              - nu2 * (1 - np.exp(-lam * t)) / lam))

    def line(x):
        return trapezoid(decay * np.cos(2 * np.pi * x * t), t)
    return 2 * brentq(lambda x: line(x) - line(0) / 2, 0, 2 * o["width"])


# ---------- nonlinear dynamics and its spectrum ----------
def complex_rate(s, zeta, S, R=R_disc, k0=k_centre):
    D = friction_centre(R) * (1 + xi * s**2)
    return (-k0 * (1 + zeta * s**2) + 1j * S) / (D + 1j * G)


def spectral_width(zeta, S, T, f_guess, width_guess, R=R_disc, k0=k_centre):
    """Width of the spectrum of <z*(0) z(t)> from the Fokker-Planck operator.
    Drift terms of higher order in eta and kT are left out."""
    n = 4000
    h = R / n
    fine = np.arange(2 * n + 1) * h / 2
    rate = complex_rate(fine / R, zeta, S, R, k0)
    D = friction_centre(R) * (1 + xi * (fine / R)**2)
    Q = k_B * T * np.real(1 / (D + 1j * G))
    log_p = cumulative_trapezoid(fine * rate.real / Q, fine, initial=0)
    r, lp = fine[1::2], log_p[1::2]
    face, lp_face, Q_face = fine[2:-1:2], log_p[2:-1:2], Q[2:-1:2]
    up, down = np.zeros(n), np.zeros(n)
    up[:-1] = Q_face * face * np.exp(lp_face - lp[:-1]) / (r[:-1] * h**2)
    down[1:] = Q_face * face * np.exp(lp_face - lp[1:]) / (r[1:] * h**2)
    diagonal = -(up + down) - Q[1::2] / r**2 + 1j * rate.imag[1::2]
    weight = r * np.exp(lp - lp.max())
    weight /= np.sum(weight)
    bands = np.zeros((3, n), complex)
    bands[0, 1:], bands[2, :-1] = -up[:-1], -down[1:]

    def power(x):
        bands[1] = 2j * np.pi * (f_guess + x * width_guess) - diagonal
        u = solve_banded((1, 1), bands, r / R)
        return np.real(np.sum(weight * (r / R) * u))

    scan = np.linspace(-8, 8, 65)
    best = scan[np.argmax([power(x) for x in scan])]
    peak = minimize_scalar(lambda x: -power(x) / power(best), method="bounded",
                           bounds=(best - 0.3, best + 0.3),
                           options={"xatol": 1e-4}).x
    half = power(peak) / 2
    edges = []
    for sign in (-1, 1):
        step = 0.5
        while power(peak + sign * step) > half:
            step *= 1.5
        edges.append(brentq(lambda x: power(peak + sign * x) - half, 0, step))
    return sum(edges) * width_guess


def simulated(zeta, T, R=R_disc, k0=k_centre):
    o = orbit(zeta, T, R, k0)
    return spectral_width(zeta, o["S"], T, o["f"], o["width"], R, k0)


# orbit, relaxation and nonlinearity ratio against the equation of motion
for zeta in (0.0, zeta_weak, zeta_strong):
    o = orbit(zeta)
    root = brentq(lambda s: complex_rate(s, zeta, o["S"]).real, 0.1, 0.9)
    assert abs(root - s0) < 1e-9
    h = 1e-4
    slope = (complex_rate(s0 + h, zeta, o["S"])
             - complex_rate(s0 - h, zeta, o["S"])) / (2 * h)
    assert abs(-s0 * slope.real / o["relax"] - 1) < 1e-5
    assert abs(-slope.imag / slope.real - o["nu"]) < 1e-4
    assert abs(complex_rate(s0, zeta, o["S"]).imag
               / (2 * np.pi * o["f"]) - 1) < 1e-9

# low temperature: the first-order formula must become accurate
T_cold = 10.0
cold = simulated(zeta_weak, T_cold)
cold_zero = simulated(0.0, T_cold)
cold_small = simulated(zeta_weak, T_cold, R=R_disc / 2)
cold_soft = simulated(zeta_weak, T_cold, k0=k_centre / 2)
assert abs(cold / orbit(zeta_weak, T_cold)["width"] - 1) < 0.015
assert abs(cold_zero / orbit(0.0, T_cold)["width"] - 1) < 0.015
assert abs(cold_small / orbit(zeta_weak, T_cold, R_disc / 2)["width"]
           - 1) < 0.015
assert abs(cold_soft / cold - 1) < 0.015     # stiffness drops out

# room temperature: corrections of higher order in kT/E are allowed for
zero, weak, strong = (orbit(z) for z in (0.0, zeta_weak, zeta_strong))
room_zero = simulated(0.0, T_room)
room_weak = simulated(zeta_weak, T_room)
room_strong = simulated(zeta_strong, T_room)
strong_full = full_variance_width(strong)
assert abs(room_zero / zero["width"] - 1) < 0.10
assert abs(room_weak / weak["width"] - 1) < 0.10
assert abs(room_strong / strong_full - 1) < 0.10

# passive thermal line without spin torque
passive = D0 * k_centre / (G**2 + D0**2) / np.pi
f_passive = complex_rate(0.0, zeta_weak, 0.0).imag / (2 * np.pi)
passive_numeric = spectral_width(zeta_weak, 0.0, T_room, f_passive, passive)
assert abs(passive_numeric / passive - 1) < 0.02

# largest frequency shift for which the nonlinear term only doubles the width
zeta_limit = brentq(lambda z: orbit(z)["nu"] - 1, 1e-4, 0.2)

# ---------- neglected effects for the same device ----------
J = 2 * e * weak["S"] / (np.pi * hbar * polarization)
current = J * np.pi * R_disc**2
resistance_area, barrier, conductivity = 2e-12, 1e-9, 20.0
voltage = J * resistance_area
heating = current * voltage / (4 * conductivity * R_disc)
shot_ratio = (hbar / 2)**2 * J / e / (2 * alpha * k_B * T_room * spin_area)
oersted_share = Ms * L * mu_0 * J / 2 * np.pi * R_disc / weak["k"]
tuning = oersted_share + (1 - oersted_share) * weak["a"] / (
    weak["a"] + weak["d"])
drift = 1e-4
drift_width = 2 * np.sqrt(2 * np.log(2)) * weak["f"] * tuning * drift


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("disc radius", R_disc * 1e9, "nm")
show("thickness", L * 1e9, "nm")
show("core radius", core * 1e9, "nm")
show("magnetization", Ms / 1e3, "kA/m")
show("Gilbert damping", alpha)
show("small-orbit frequency k0/(2 pi G)", f_centre / 1e6, "MHz")
show("temperature", T_room, "K")
show("orbit radius", weak["r0"] * 1e9, "nm")
show("friction nonlinearity xi", xi)
show("gyrocoefficient G", G, "J s/m^2")
show("friction at centre D0", D0, "J s/m^2")
show("damping ratio eta on orbit", weak["eta"])
show("stiffness on orbit (weak shift)", weak["k"], "N/m")
show("spin-torque coefficient S (weak shift)", weak["S"], "N/m")
show("S over threshold value", weak["S"] / (D0 * k_centre / G))
show("stored energy E (weak shift)", weak["E"] / e, "eV")
show("thermal energy kT", k_B * T_room / e * 1e3, "meV")
show("E/kT (weak shift)", weak["E"] / (k_B * T_room))
show("passive rate Gamma on orbit (weak shift)", weak["Gamma"] / 1e6, "1/us")
show("amplitude relaxation (weak shift)", weak["relax"] / 1e6, "1/us")
show("rms relative amplitude noise (weak shift)",
     np.sqrt(np.pi * weak["bare"] / weak["relax"]), "", 3)
show("passive line width, formula", passive / 1e6, "MHz")
show("passive line width, Fokker-Planck", passive_numeric / 1e6, "MHz")
for name, z, o, numeric in (("zero", 0.0, zero, room_zero),
                            ("weak", zeta_weak, weak, room_weak),
                            ("strong", zeta_strong, strong, room_strong)):
    print(f"{name} shift: zeta {z:.3g}, shift {(o['f']-f_centre)/1e6:.4g} MHz,"
          f" a {o['a']:.4g}, d {o['d']:.4g}, nu {o['nu']:.4g}")
    print(f"{name} shift width: formula {o['width']/1e3:.4g} kHz,"
          f" Fokker-Planck {numeric/1e3:.4g} kHz")
show("weak shift, width without nu term", weak["bare"] / 1e3, "kHz")
show("weak shift, factor 1+nu^2", 1 + weak["nu"]**2)
show("passive width over weak-shift width", passive / weak["width"])
show("strong shift, full phase variance width", strong_full / 1e3, "kHz")
show("strong shift, 2 pi width/relaxation",
     2 * np.pi * strong["width"] / strong["relax"], "", 3)
show("zeta for nu = 1", zeta_limit)
show("frequency shift for nu = 1",
     (orbit(zeta_limit)["f"] - f_centre) / 1e6, "MHz")
for R in (100e-9, 200e-9, 400e-9):
    o = orbit(zeta_weak, R=R)
    spins = Ms * np.pi * o["r0"]**2 * L / (gamma * hbar)
    print(f"R {R*1e9:.0f} nm: N {spins:.3g}, nu {o['nu']:.3g},"
          f" formula width {o['width']/1e3:.4g} kHz")
print(f"10 K widths, Fokker-Planck: {cold/1e3:.4g} kHz,"
      f" half stiffness {cold_soft/1e3:.4g} kHz")
print(f"10 K, half disc radius: Fokker-Planck {cold_small/1e3:.4g} kHz")
show("perpendicular polarization", polarization)
show("current density", J / 1e10, "MA/cm^2", 3)
show("current", current * 1e3, "mA", 3)
print(f"rough inputs: RA {resistance_area*1e12:.2g} ohm um^2, barrier"
      f" {barrier*1e9:.2g} nm, heat conductivity {conductivity:.3g} W/(m K)")
show("voltage", voltage * 1e3, "mV", 3)
show("barrier field", voltage / barrier / 1e8, "MV/cm", 2)
show("self-heating estimate", heating, "K", 2)
show("width increase by heating", 100 * heating / T_room, "%", 2)
show("torque shot noise/thermal noise", shot_ratio, "", 2)
show("current-field stiffness share, rigid small shift", oersted_share, "", 3)
show("dln f/dln I", tuning, "", 3)
print(f"rms current drift {drift:.1g}: line width from drift alone"
      f" {drift_width/1e3:.3g} kHz")
print("no test failed")
```

Running it gives:

```
disc radius: 200 nm
thickness: 8 nm
core radius: 10 nm
magnetization: 800 kA/m
Gilbert damping: 0.01
small-orbit frequency k0/(2 pi G): 250 MHz
temperature: 300 K
orbit radius: 100 nm
friction nonlinearity xi: 0.6
gyrocoefficient G: 2.284e-13 J s/m^2
friction at centre D0: 5.704e-15 J s/m^2
damping ratio eta on orbit: 0.02873
stiffness on orbit (weak shift): 0.0003605 N/m
spin-torque coefficient S (weak shift): 1.036e-05 N/m
S over threshold value: 1.156
stored energy E (weak shift): 11.25 eV
thermal energy kT: 25.85 meV
E/kT (weak shift): 435.2
passive rate Gamma on orbit (weak shift): 45.31 1/us
amplitude relaxation (weak shift): 12.27 1/us
rms relative amplitude noise (weak shift): 0.0651
passive line width, formula: 12.48 MHz
passive line width, Fokker-Planck: 12.49 MHz
zero shift: zeta 0, shift 0 MHz, a 0, d 0.2609, nu -0.02873
zero shift width: formula 16.58 kHz, Fokker-Planck 16.82 kHz
weak shift: zeta 0.02, shift 1.25 MHz, a 0.00995, d 0.2609, nu 1.251
weak shift width: formula 42.52 kHz, Fokker-Planck 43.05 kHz
strong shift: zeta 0.25, shift 15.63 MHz, a 0.1176, d 0.2609, nu 10.8
strong shift width: formula 1949 kHz, Fokker-Planck 1795 kHz
weak shift, width without nu term: 16.57 kHz
weak shift, factor 1+nu^2: 2.566
passive width over weak-shift width: 293.6
strong shift, full phase variance width: 1820 kHz
strong shift, 2 pi width/relaxation: 0.676
zeta for nu = 1: 0.01594
frequency shift for nu = 1: 0.9961 MHz
R 100 nm: N 2.71e+06, nu 1.46, formula width 179 kHz
R 200 nm: N 1.08e+07, nu 1.25, formula width 42.52 kHz
R 400 nm: N 4.33e+07, nu 1.09, formula width 10.34 kHz
10 K widths, Fokker-Planck: 1.418 kHz, half stiffness 1.419 kHz
10 K, half disc radius: Fokker-Planck 5.977 kHz
perpendicular polarization: 0.25
current density: 4.01 MA/cm^2
current: 5.03 mA
rough inputs: RA 2 ohm um^2, barrier 1 nm, heat conductivity 20 W/(m K)
voltage: 80.1 mV
barrier field: 0.8 MV/cm
self-heating estimate: 25 K
width increase by heating: 8.4 %
torque shot noise/thermal noise: 0.00023
current-field stiffness share, rigid small shift: 0.281
dln f/dln I: 0.307
rms current drift 0.0001: line width from drift alone 18.2 kHz
no test failed
```
